Failure of second variation for p₁/₂ states

Conventions

Hartree atomic units: ħ = mₑ = e = 4πε₀ = 1 and c = 1/α, with α the fine-structure constant. Lengths are in bohr; final energies are converted to eV. The energy E excludes the rest energy, and E > −2c². One electron moves in a fixed spherical potential V(r) < 0. The nucleus is a point: rV is analytic at r = 0 and tends to −Z there, with Zα < 1.

The large and small radial components are P/r and Q/r. The Dirac quantum number is κ = l for j = l − 1/2 and κ = −(l + 1) for j = l + 1/2. L is the orbital angular momentum, σ is the vector of Pauli matrices, and a prime means d/dr.

Problem 1. Separating the spin–orbit term

The radial Dirac equations are

P′ + κP/r = 2McQ,
Q′ − κQ/r = −(E − V)P/c,   (1)

with M = 1 + (E − V)/(2c²). Eliminate Q. Split the result into a part independent of j and a part proportional to σ·L.

Solution. Squaring J = L + σ/2 gives the eigenvalue of σ·L:

t = j(j + 1) − l(l + 1) − 3/4 = −(κ + 1).

For both values of j, κ(κ + 1) = l(l + 1). Put K = 1/M. The first line of (1) gives Q = K(P′ + κP/r)/(2c). Insert this in the second line and multiply by −c. The terms in κKP′/r cancel, leaving

−½(KP′)′ + [K l(l + 1)/(2r²) − κK′/(2r) + V]P = EP.

Since −κ = 1 + t, this is H_t P = EP with

H_t = H₀ + t w,
H₀ = −½ (d/dr) K (d/dr) + K l(l + 1)/(2r²) + V + w,
w = K′/(2r) = K²V′/(4c²r).   (2)

H₀ is the scalar-relativistic operator, and H_so = w σ·L is the spin–orbit operator.

A shell has 2l states with t = −(l + 1) and 2l + 2 states with t = l. The weighted sum −2l(l + 1) + (2l + 2)l vanishes, so H₀ is the (2j + 1)-weighted mean of H_t at a given K. For a p shell, t = −2 in p₁/₂ and t = +1 in p₃/₂.

Problem 2. Exponents at the nucleus

Find γ in P ∝ r^γ as r → 0, for the Dirac and the scalar-relativistic equation. Relate the two. Evaluate the p exponents for Bi, Z = 83.

Solution. Define the length a = Z/(2c²). At any fixed E, as r → 0,

K → r/a,   w → 1/(2ar),   V → −Z/r.

Insert P = r^γ in (2). The kinetic, centrifugal, Coulomb and spin–orbit terms all go as r^(γ−1), while EP is one power higher. Multiply the coefficient of r^(γ−1) by 2a and use 2aZ = (Zα)²:

−γ² + l(l + 1) + 1 + t − (Zα)² = 0.   (3)

Take the positive root, which keeps the kinetic integral ∫KP′² dr finite at the origin. Setting t = −(κ + 1) and t = 0 in turn gives

Dirac:   γ² = κ² − (Zα)²,
scalar:   γ₀² = l(l + 1) + 1 − (Zα)².   (4)

By (3), γ² is linear in t, and t has zero mean. Hence γ₀² is the (2j + 1)-weighted mean of the two Dirac values of γ². The average applies to the squares of the exponents. Explicitly,

[2l·l² + (2l + 2)(l + 1)²]/(4l + 2) = l(l + 1) + 1.

For s states t = 0, and the two exponents coincide. For p states γ² + (Zα)² is 1 in p₁/₂, 4 in p₃/₂, and (2·1 + 4·4)/6 = 3 in the scalar equation.

For Bi, Zα = 0.606 and a = 0.00221 bohr. The exponents are

p₁/₂:   γ₁/₂ = 0.796,
scalar p:   γ₀ = 1.623,
p₃/₂:   γ₃/₂ = 1.906.

Since γ₁/₂ < 1 < γ₀, the p₁/₂ amplitude P/r diverges at the nucleus, while the scalar p amplitude vanishes there.

Problem 3. What a scalar p basis can represent

Let P̃ be a fixed, finite linear combination of regular scalar p solutions, taken at any energies. Show that P̃ cannot equal a p₁/₂ solution. Compare the mismatch near the nucleus for the two values of j.

Solution. The origin is a regular singular point of the radial equation. By the Frobenius theorem, each regular scalar p solution is r^γ₀ times a power series in r. The energy enters the coefficients of the series and leaves γ₀ unchanged. A finite sum therefore vanishes at least as fast as r^γ₀, and

P̃/P₁/₂ = O(r^(γ₀ − γ₁/₂)) → 0.   (5)

No choice of coefficients reproduces the leading power of P₁/₂. For Bi the gap γ₀ − γ₁/₂ is 0.827. The gap on the other side, γ₃/₂ − γ₀, is 0.283.

To compare shapes, project P̃ out of the Dirac function P on the interval 0 < r < ρ. The fraction of ∫P² dr that remains is

η = 1 − (∫P P̃ dr)²/(∫P² dr ∫P̃² dr).

Let P̃ have a nonzero r^γ₀ term. As ρ → 0 the leading powers determine all three integrals, and ρ cancels:

η → 1 − (2γ + 1)(2γ₀ + 1)/(γ + γ₀ + 1)² = [(γ − γ₀)/(γ + γ₀ + 1)]².   (6)

For Bi this is 0.0585 in p₁/₂ and 0.00392 in p₃/₂, a ratio of 15.

The mismatch appears already at first order in t. Treat t as continuous. Equation (3) gives γ = √(γ₀² + t), so

r^γ = r^γ₀ [1 + t ln r/(2γ₀) + …].

The logarithm is absent from every finite combination P̃. The series for γ in powers of t has radius of convergence γ₀². For Bi, |t|/γ₀² is 0.76 in p₁/₂ and 0.38 in p₃/₂.

Problem 4. Second variation and the sign of its error

Two premises hold from here on. First, set E = 0 inside M, so that K = 1/[1 − V/(2c²)]; this is the zeroth-order regular approximation. Second, confine the electron to r ≤ R, with P(R) = 0. Then H_t is a linear, self-adjoint Sturm–Liouville operator with discrete, nondegenerate levels E_n, called the full levels below. Problems 2 and 3 still apply, because the limit K → r/a does not involve E.

Second variation consists of two steps.

(i) Solve H₀u_m = ε_m u_m for real orthonormal radial functions u_m.
(ii) Keep a finite set A of them, each with all its angular and spin states, and diagonalise H₀ + H_so in that space.

Call the resulting levels Ẽ_n, and define the truncation error Δ_n = Ẽ_n − E_n. Show that Δ_n > 0 for p₁/₂ when A contains level n and all levels below it.

Solution. H_so conserves l, j and m_j, and the kept space contains all angular and spin states of each shell. Step (ii) therefore separates into one radial matrix for each j:

ε_m δ_mq + t w_mq,   w_mq = ∫u_m w u_q dr,   m, q in A.

Let level n be the ν-th from the bottom. Take the span of the lowest ν eigenvectors of this matrix. Every normalised function in that span has ⟨H_t⟩ ≤ Ẽ_n.

The span has dimension ν, so it contains a normalised function orthogonal to the lowest ν − 1 full eigenfunctions. For that function ⟨H_t⟩ ≥ E_n. Together,

Ẽ_n ≥ E_n.   (7)

Equality would force this function to be the full eigenfunction of level n. It is a finite combination of scalar functions, so (5) excludes equality for p₁/₂. The level comes out too high for every such finite set. By the min–max theorem, adding further functions to A cannot raise it.

The proof identifies Ẽ_n with the ν-th eigenvalue of the kept matrix. This step uses the premise that A contains all lower levels.

Problem 5. Size of the error

For any kept set A that contains n, find Δ_n to second order in H_so. Deduce the errors in the splitting and in the centre of a p shell.

Solution. Expand the full eigenfunction as P = Σ b_m u_m, with b_n = 1. Projecting H_t P = EP on u_m gives

(E − ε_m) b_m = t Σ_q w_mq b_q.

For m ≠ n, to first order, b_m = t w_mn/(ε_n − ε_m). Insert this in the equation with m = n:

E_n = ε_n + t w_nn − t² S_all + O(t³),
S_all = Σ(m ≠ n) s_m,   s_m = w_nm²/(ε_m − ε_n).   (8)

The same steps in the kept space give Ẽ_n, with the sum restricted to m in A. The zeroth and first orders agree, and the kept second-order terms cancel in the difference. What remains is

Δ_n = t² S + O(t³),   S = Σ(m omitted) s_m.

Since ⟨n|H_so|m⟩ = t w_nm between states of equal l, j and m_j, this reads

Δ_n = Σ(m omitted) |⟨n|H_so|m⟩|²/(ε_m − ε_n) + O(H_so³).   (9)

The denominators contain the scalar levels. An omitted state above n contributes positively, in agreement with (7). An omitted state below n contributes negatively.

The radial sum S is the same for both values of j. For a p shell, to second order,

Δ₁/₂ = 4S,   Δ₃/₂ = S.   (10)

The splitting E₃/₂ − E₁/₂ is 3w_nn + 3S_all to this order. If S > 0, second variation makes it too small by 3S. The centre of the six states is then too high by (2·4S + 4·S)/6 = 2S.

Problem 6. Summing over states that were not computed

Express S through the kept states and the function E_n(t). For the case in which all omitted states lie above n, find their mean excitation energy, each weighted by its share of S.

Solution. By (8), S_all = −½ d²E_n/dt² at t = 0. Subtract the kept terms:

S = S_all − Σ(m in A, m ≠ n) s_m.   (11)

The weights s_m/S of the omitted states are non-negative and sum to 1. The mean excitation energy is

Ē = Σ(m omitted) s_m (ε_m − ε_n)/S = Σ(m omitted) w_nm²/S.

Completeness of the u_m gives Σ w_nm² = ∫w²u_n² dr, with the sum over all m. Near the nucleus the integrand goes as r^(2γ₀−2), so the integral converges for p states. Hence

Ē = [∫w²u_n² dr − Σ(m in A) w_nm²]/S.   (12)

Problem 7. A matrix form of the radial operator

Turn H_t into a real symmetric matrix on a grid that is dense near the nucleus, so that one matrix supplies both the scalar and the full levels.

Solution. Put y = ln r, P = √(r/K) f and β = rK′/K. The first-derivative term drops out of (2), which becomes

(K/r²)[−½ d²f/dy² + G f] + (V + t w) f = E f,
G = l(l + 1)/2 + (1 + β)²/8 + rβ′/4.

Next put r = Rx⁴, with 0 < x < 1, and f = v/√x. Then

d²f/dy² = (x² d²v/dx² + v/4)/(16√x).

Finally put v = Dχ with D = x√K/(4r). The norm ∫P² dr is proportional to ∫χ² dx, and the operator acting on χ is

H_t = −½ D (d²/dx²) D + U + t w,
U = V + (K/r²)(G − 1/128).   (13)

The function v vanishes at x = 1. At the origin it vanishes as x^(4γ+1/2). Expand it in sin(πqx), q = 1, …, N − 1, and sample at x_i = i/N, i = 1, …, N − 1. On these points −½ d²/dx² is the matrix

T_ip = (π²/N) Σ_q q² sin(πiq/N) sin(πpq/N).

The required matrix is

D_i T_ip D_p + (U_i + t w_i) δ_ip,   (14)

where D_i, U_i and w_i are values at x_i. With t = 0 it gives ε_m and u_m. With t = −2 and t = 1 it gives the full p₁/₂ and p₃/₂ levels.

Problem 8. The 6p band of bulk Bi at k = 0

Model bulk Bi by a crystal with one atom per cell, and replace the cell by a sphere of assumed radius R = 4 bohr. Inside it take

V(r) = −Z/[r(1 + r/b)²],

with Z = 83 and an assumed screening length b = 0.4 bohr. All energies below belong to this model. Find the 6p levels at wave vector k = 0. Compare them with second variation for four kept sets: 6p alone, 2p–6p, 2p–8p and 2p–11p.

Solution. At k = 0 a Bloch function has the period of the lattice, and a p-like state is odd about the nucleus. For a lattice vector d, ψ(d/2) = ψ(−d/2) = −ψ(d/2), so ψ vanishes midway between neighbours. The model imposes this condition on the whole sphere: P(R) = 0, as in Problem 4.

The functions 2p, 3p, … have 0, 1, … radial nodes, so 6p is the fifth p level. Diagonalise (14) with l = 1 and N = 40. Measured from the scalar 6p level, the full levels are

E₁/₂ − ε_6p = -3.356 eV,
E₃/₂ − ε_6p = 1.168 eV.

The splitting is 4.525 eV; the finer grid N = 50 gives 4.525 eV. The diagonal element is w_nn = 1.278 eV. A central second difference in t, with step 0.2, gives S_all = 0.127 eV.

In the table, the Δ columns come from diagonalising the kept matrix, and S comes from (11). The last column is Ẽ₃/₂ − Ẽ₁/₂. All entries are in eV.

kept set     Δ₁/₂     4S       Δ₃/₂     S        splitting
6p alone     0.801    0.508    0.110    0.127    3.834
2p–6p        1.558    1.584    0.449    0.396    3.415
2p–8p        1.389    1.259    0.326    0.315    3.461
2p–11p       1.266    1.061    0.261    0.265    3.519

In every row both levels are too high, and the p₁/₂ error is more than twice the p₃/₂ error. The splitting is therefore too small. The differences between the Δ columns and the estimates (10) are the terms of third and higher order in t.

The last three rows meet the premise of (7), and their errors fall as shells are added. The five shells 7p–11p reach 0.43 keV above 6p, yet more than half of the p₁/₂ error of the 2p–6p set survives their inclusion. By (12), the states still omitted have a mean excitation energy Ē = 250 keV, more than ten times that of the highest kept shell.

The first row has smaller errors than the second because omitted terms of opposite sign partly cancel. The shells above 6p contribute 0.396 eV to S, and the shells 2p–5p contribute -0.269 eV. If 2p–5p stay omitted while upper shells are added, S falls from the positive S_all towards this negative value. A small S reached on the way is a cancellation: by (5), the p₁/₂ function still has the wrong power at the nucleus.

Problem 9. The error across the band

Describe the six 6p bands of the model by the Bloch matrix

H(k) = E₁/₂ Π₁/₂ + E₃/₂ Π₃/₂ + B(k).

The Π are the projectors on the two values of j. Assume that the dispersion term B(k) is Hermitian, vanishes at k = 0 and is the same in the full and the second-variation treatment. Bound the error of every band for the kept set 2p–11p.

Solution. The eigenvalues −2 and +1 of σ·L give

Π₁/₂ = (1 − σ·L)/3,   Π₃/₂ = (2 + σ·L)/3.

Second variation replaces each level E by Ẽ, and B(k) cancels in the difference:

H̃(k) − H(k) = Δ₁/₂ Π₁/₂ + Δ₃/₂ Π₃/₂.   (15)

Take a normalised state with p₁/₂ weight W = ⟨Π₁/₂⟩. Its energy expectation value is too high by

Δ₃/₂ + W(Δ₁/₂ − Δ₃/₂) = (0.261 + 1.005 W) eV.

The matrix (15) has the eigenvalues Δ₃/₂ and Δ₁/₂. By Weyl's inequality, each band, counted in order of energy, is too high at every k by an amount between 0.261 eV and 1.266 eV. The trace of (15) fixes the mean error of the six bands at every k:

(Δ₁/₂ + 2Δ₃/₂)/3 = 0.596 eV.

A shift of the energy zero cannot remove the error. After this mean is subtracted, the p₁/₂ pair at k = 0 is still too high by 0.670 eV, and the p₃/₂ quartet is too low by 0.335 eV. With ten scalar p shells kept, the 6p spin–orbit splitting of the Bi model at k = 0 is 3.52 eV against the full 4.52 eV, too small by 22 %.